# One-percent accuracy of the WKB exponential for an inverted parabolic barrier: test program

```python
"""
Result under test: for the barrier V(x) = V0 - m w^2 x^2 / 2 and an energy at
depth D below the top, the simple WKB exponential exp(-2 pi D / (hbar w))
exceeds the exact transmission 1 / (1 + exp(2 pi D / (hbar w))) by less than
one percent if and only if D / (hbar w) > ln(100) / (2 pi).

Symbols: depth_ratio = D / (hbar w); y = length in units sqrt(hbar / (m w));
phi = barrier height above the Fermi level; width = barrier width at that level.
Energies are in eV and lengths in angstrom unless a name says otherwise, but
scatter, parabola_numeric and cosh_barrier_error compute with energies in units
of hbar w and lengths in the unit of y.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KB = const.k / const.e


def exact_formula(depth_ratio):
    return 1.0 / (1.0 + np.exp(2 * np.pi * depth_ratio))


def wkb_formula(depth_ratio):
    return np.exp(-2 * np.pi * depth_ratio)


def scatter(k_squared, edge, q, log_slope):
    """Integrate psi'' + k_squared psi = 0 leftward from an outgoing wave.

    q is the local wave number at the edges, log_slope is q'/q at +edge.
    Both barriers used here are symmetric, so the slope changes sign at -edge.
    """
    start = np.array([1.0 + 0j, 1j * q - log_slope / 2])
    run = solve_ivp(lambda y, f: np.array([f[1], -k_squared(y) * f[0]]),
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert run.success
    psi, slope = run.y[:, -1]
    incident = 0.5 * (psi + (slope - log_slope * psi / 2) / (1j * q))
    reflected = psi - incident
    transmission = 1 / abs(incident) ** 2
    reflection = abs(reflected) ** 2 / abs(incident) ** 2
    assert abs(transmission + reflection - 1) < 1e-6
    return transmission


def parabola_numeric(depth_ratio, edge=12.0):
    """Transmission from the wave equation, with a corrected WKB edge wave."""
    k2 = edge ** 2 - 2 * depth_ratio
    correction = -0.5 / k2 + 1.25 * edge ** 2 / k2 ** 2
    correction_slope = 3.5 * edge / k2 ** 2 - 5 * edge ** 3 / k2 ** 3
    q = np.sqrt(k2 + correction)
    q_slope = (2 * edge + correction_slope) / (2 * q)
    return scatter(lambda y: y * y - 2 * depth_ratio, edge, q, q_slope / q)


# Exact transmission against direct integration of the wave equation.
largest_error = 0.0
for ratio in (-0.3, 0.0, 0.4, 0.73, 1.2):
    error = abs(parabola_numeric(ratio) / exact_formula(ratio) - 1)
    largest_error = max(largest_error, error)
assert largest_error < 1e-5
edge_shift = abs(parabola_numeric(0.73, 16.0) / parabola_numeric(0.73) - 1)
assert edge_shift < 1e-5


# The first threshold is solved for with the numerical transmission and compared
# with its logarithm; the second logarithm is tested by the error found there.
def excess_numeric(ratio):
    return wkb_formula(ratio) / parabola_numeric(ratio) - 1


threshold_numeric = brentq(lambda r: excess_numeric(r) - 0.01, 0.6, 0.9,
                           xtol=1e-8)
threshold = np.log(100) / (2 * np.pi)
assert abs(threshold_numeric - threshold) < 1e-4
threshold_other = np.log(99) / (2 * np.pi)
other_error = 1 - parabola_numeric(threshold_other) / wkb_formula(threshold_other)
assert abs(other_error - 0.01) < 1e-5
excess_073, excess_074 = excess_numeric(0.73), excess_numeric(0.74)
assert excess_073 > 0.01 > excess_074

# Damped Fourier integral that connects incoming and outgoing waves.
step = 5e-4
for damping, ratio in ((0.1, 0.4), (0.2, 0.8)):
    log_v = np.arange(-60.0, np.log(45 / damping), step)
    v = np.exp(log_v)
    power = np.exp((0.5 + 1j * ratio) * log_v)
    forward = np.sum(power * np.exp((-damping + 1j) * v)) * step
    backward = np.sum(power * np.exp((-damping - 1j) * v)) * step
    predicted = np.exp(-4 * ratio * np.arctan(1 / damping))
    assert abs(abs(forward / backward) ** 2 / predicted - 1) < 1e-6

# Example: assumed values to illustrate a filamentary oxide memory cell.
phi, width, mass = 0.8, 8.0, 1.0
temperature, bias = 300.0, 0.1
fermi_depth, permittivity, light_mass = 3.0, 5.0, 0.5


def quantum(height, length, m):
    """hbar w in eV for a parabola of given height and width at the level."""
    return 2 * BOHR / length * np.sqrt(2 * height / HARTREE / m) * HARTREE


def action_si(height, length, m):
    """WKB exponent by quadrature in SI units, x = (length/2) sin(angle)."""
    def integrand(angle):
        x = length / 2 * np.sin(angle)
        barrier = height * (1 - 4 * x * x / length ** 2) * const.e
        kappa = np.sqrt(2 * m * const.m_e * max(barrier, 0)) / const.hbar
        return 2 * kappa * length / 2 * 1e-10 * np.cos(angle)
    return quad(integrand, -np.pi / 2, np.pi / 2)[0]


hw = quantum(phi, width, mass)
ratio_device = phi / hw
exponent = action_si(phi, width, mass)
assert abs(exponent / (2 * np.pi * ratio_device) - 1) < 1e-6
t_exact, t_wkb = exact_formula(ratio_device), wkb_formula(ratio_device)
assert abs(parabola_numeric(ratio_device) / t_exact - 1) < 1e-5
resistance = const.h / (2 * const.e ** 2) / t_exact
depth_min = threshold * hw
width_min = np.log(100) / np.pi * np.sqrt(2 * HARTREE / (mass * phi)) * BOHR
assert abs(action_si(phi, width_min, mass) - np.log(100)) < 1e-5

# Temperature: average over the derivative of the Fermi function.
kt = KB * temperature
x_grid = np.linspace(-80, 80, 32001)
weight = (x_grid[1] - x_grid[0]) / (4 * np.cosh(x_grid / 2) ** 2)


def thermal(function, depth):
    return np.sum(weight * function((depth - kt * x_grid) / hw))


thermal_change = thermal(exact_formula, phi) / t_exact - 1
slope_kt = 2 * np.pi * kt / hw
wkb_factor = thermal(wkb_formula, phi) / t_wkb
assert abs(wkb_factor - np.pi * slope_kt / np.sin(np.pi * slope_kt)) < 1e-6


def thermal_excess(depth):
    return thermal(wkb_formula, depth) / thermal(exact_formula, depth) - 1


thermal_depth = brentq(lambda d: thermal_excess(d) - 0.01, 0.5 * hw, 1.2 * hw)
assert thermal_depth > depth_min

# Bias: energy window, and the rise of the top in a uniform field.
# The bias is taken to drop equally on both sides of the barrier top. Other
# divisions of the same 0.1 V change I/V by anything from -29 % to +45 %.
force = bias / width
stiffness = 8 * phi / width ** 2
top_rise = force ** 2 / (2 * stiffness)
x_fine = np.linspace(-1, 1, 200001)
top_grid = np.max(phi - stiffness * x_fine ** 2 / 2 - force * x_fine)
assert abs(top_grid - phi - top_rise) < 1e-8
window = quad(lambda e: exact_formula((phi + top_rise - e) / hw),
              -bias / 2, bias / 2)[0] / bias
bias_change = window / t_exact - 1

# Lighter mass at the same height and width.
ratio_light = phi / quantum(phi, width, light_mass)
excess_light = wkb_formula(ratio_light) / parabola_numeric(ratio_light) - 1

# Image lowering at the middle of a gap between flat conducting plates.
# The whole barrier is lowered by this one value. The image energy grows toward
# the plates and also narrows the barrier: with the full profile the WKB
# exponential rises about 15 times.
image = HARTREE * BOHR * np.log(2) / (permittivity * width)
plate_integral = quad(lambda k: 0.5 * (1 - np.tanh(k * width / 2)), 0, 10)[0]
assert abs(plate_integral * HARTREE * BOHR / permittivity - image) < 1e-6
image_factor = exact_formula((phi - image) / hw) / t_exact
image_ratio = (phi - image) / hw

# Next transverse modes of a round harmonic constriction: two modes, with
# twice the transverse energy and therefore twice the top curvature.
# The parabola is continued 4.6 eV below its top here. Barriers of the same
# heights and top curvatures that level off in the leads give a much smaller
# share, about 3e-10 for the 1/cosh^2 shape.
total_height = phi + fermi_depth
next_depth = 2 * total_height - fermi_depth
mode_share = 2 * exact_formula(next_depth / (np.sqrt(2) * hw)) / t_exact


# Shape: a 1/cosh^2 barrier with the same total height and top curvature.
def cosh_barrier_error(depth):
    v0 = total_height / hw
    energy = (total_height - depth) / hw
    length = np.sqrt(2 * v0)
    k = np.sqrt(2 * energy)
    numeric = scatter(lambda y: 2 * (energy - v0 / np.cosh(y / length) ** 2),
                      13 * length, k, 0.0)
    top = np.sinh(np.pi * k * length) ** 2
    bottom = np.cosh(np.pi / 2 * np.sqrt(8 * v0 * length ** 2 - 1)) ** 2
    assert abs(numeric / (top / (top + bottom)) - 1) < 1e-5
    turn = length * np.arccosh(np.sqrt(v0 / energy))

    def integrand(angle):
        y = turn * np.sin(angle)
        gap = v0 / np.cosh(y / length) ** 2 - energy
        return 2 * np.sqrt(2 * max(gap, 0)) * turn * np.cos(angle)
    own_action = quad(integrand, -np.pi / 2, np.pi / 2)[0]
    return np.exp(-own_action) / numeric - 1


shape_error = cosh_barrier_error(phi)
shape_error_deep = cosh_barrier_error(2 * phi)
assert shape_error < -0.01 and shape_error_deep < -0.01

print("GENERAL RESULT (depth in units of hbar omega)")
print(f"threshold, ln(100)/(2 pi): {threshold:.5f}")
print(f"threshold from wave equation: {threshold_numeric:.5f}")
print(f"threshold if error is divided by WKB: {threshold_other:.5f}")
print(f"overestimate at 0.73: {100 * excess_073:.4f} %")
print(f"overestimate at 0.74: {100 * excess_074:.4f} %")
print(f"largest relative error, formula vs numeric: {largest_error:.1e}")
print(f"relative shift on moving the edge 12 to 16: {edge_shift:.1e}")
print("EXAMPLE INPUTS (assumed values)")
print(f"barrier height above Fermi level: {phi:.2f} eV")
print(f"barrier width at Fermi level: {width:.2f} angstrom")
print(f"mass: {mass:.2f} electron masses")
print(f"temperature: {temperature:.0f} K")
print(f"read bias: {bias:.2f} V")
print(f"lead band bottom below Fermi level: {fermi_depth:.2f} eV")
print(f"relative permittivity for images: {permittivity:.1f}")
print("EXAMPLE RESULTS")
print(f"hbar omega: {hw:.4f} eV")
print(f"depth / hbar omega: {ratio_device:.4f}")
print(f"WKB exponent by quadrature: {exponent:.4f}")
print(f"exact transmission: {t_exact:.5e}")
print(f"WKB transmission: {t_wkb:.5e}")
print(f"WKB overestimate: {100 * (t_wkb / t_exact - 1):.3f} %")
print(f"one-channel resistance: {resistance / 1e6:.3f} Mohm")
print(f"threshold depth at this hbar omega: {depth_min:.4f} eV")
print(f"threshold width at this height: {width_min:.3f} angstrom")
print(f"the same threshold width: {width_min / 10:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"thermal energy kT: {kt:.5f} eV")
print(f"thermal change of conductance: {100 * thermal_change:+.2f} %")
print(f"thermal WKB overestimate: {100 * thermal_excess(phi):.3f} %")
print(f"thermal overestimate at cold threshold: "
      f"{100 * thermal_excess(depth_min):.3f} %")
print(f"threshold depth with temperature: {thermal_depth:.4f} eV")
print(f"thermal threshold / hbar omega: {thermal_depth / hw:.4f}")
print(f"mean read field: {100 * force:.3f} MV/cm")
print(f"rise of barrier top in that field: {top_rise:.2e} eV")
print(f"change of I/V, equal bias drop on both sides: {100 * bias_change:+.2f} %")
print(f"lighter mass: {light_mass:.2f} electron masses")
print(f"lighter mass, depth / hbar omega: {ratio_light:.4f}")
print(f"lighter mass, WKB overestimate: {100 * excess_light:.3f} %")
print(f"image lowering at mid-gap, flat plates: {image:.3f} eV")
print(f"transmission factor, whole barrier lowered so: {image_factor:.2f}")
print(f"depth / hbar omega, whole barrier lowered so: {image_ratio:.4f}")
print(f"share of next two modes, unbounded parabola: {mode_share:.1e}")
print(f"1/cosh^2 barrier, WKB error at {phi:.1f} eV depth: "
      f"{100 * shape_error:+.2f} %")
print(f"1/cosh^2 barrier, WKB error at {2 * phi:.1f} eV depth: "
      f"{100 * shape_error_deep:+.2f} %")
print("no test failed")
```

Running it gives:

```
GENERAL RESULT (depth in units of hbar omega)
threshold, ln(100)/(2 pi): 0.73294
threshold from wave equation: 0.73294
threshold if error is divided by WKB: 0.73134
overestimate at 0.73: 1.0186 %
overestimate at 0.74: 0.9566 %
largest relative error, formula vs numeric: 1.1e-08
relative shift on moving the edge 12 to 16: 8.4e-09
EXAMPLE INPUTS (assumed values)
barrier height above Fermi level: 0.80 eV
barrier width at Fermi level: 8.00 angstrom
mass: 1.00 electron masses
temperature: 300 K
read bias: 0.10 V
lead band bottom below Fermi level: 3.00 eV
relative permittivity for images: 5.0
EXAMPLE RESULTS
hbar omega: 0.8729 eV
depth / hbar omega: 0.9165
WKB exponent by quadrature: 5.7583
exact transmission: 3.14658e-03
WKB transmission: 3.15651e-03
WKB overestimate: 0.316 %
one-channel resistance: 4.102 Mohm
threshold depth at this hbar omega: 0.6398 eV
threshold width at this height: 6.398 angstrom
the same threshold width: 0.6398 nm
NEGLECTED EFFECTS
thermal energy kT: 0.02585 eV
thermal change of conductance: +5.87 %
thermal WKB overestimate: 0.378 %
thermal overestimate at cold threshold: 1.197 %
threshold depth with temperature: 0.6648 eV
thermal threshold / hbar omega: 0.7616
mean read field: 1.250 MV/cm
rise of barrier top in that field: 7.81e-04 eV
change of I/V, equal bias drop on both sides: +1.58 %
lighter mass: 0.50 electron masses
lighter mass, depth / hbar omega: 0.6480
lighter mass, WKB overestimate: 1.705 %
image lowering at mid-gap, flat plates: 0.250 eV
transmission factor, whole barrier lowered so: 5.93
depth / hbar omega, whole barrier lowered so: 0.6306
share of next two modes, unbounded parabola: 4.3e-08
1/cosh^2 barrier, WKB error at 0.8 eV depth: -8.41 %
1/cosh^2 barrier, WKB error at 1.6 eV depth: -8.63 %
no test failed
```
